# Spontaneous Polarization and Homogeneous Coercive Field from a Quartic Landau Energy

## Definitions and conventions

Consider a ferroelectric layer, such as the film in a memory capacitor. Its switching polarization \(P\) is assumed to point along one fixed axis and to have the same value everywhere. At fixed temperature and fixed electric field \(E\) along that axis, the free energy per volume is taken to be

\[
f(P,E)=\frac a2P^2+\frac b4P^4-EP,\qquad b>0. \tag{1}
\]

The units are SI: \(P\) in C/m², \(E\) in V/m, \(f\) in J/m³, \(a\) in J m/C² and \(b\) in J m⁵/C⁴. The factors \(1/2\) and \(1/4\) belong to the definitions of \(a\) and \(b\); another choice would change the numerical factors below.

Without a field, the states \(P\) and \(-P\) are equivalent, so odd powers of \(P\) are absent. The term \(-EP\) favours polarization along the field. The condition \(b>0\) keeps \(f\) bounded from below. Stopping at the fourth power is a modelling choice. It describes a continuous transition. Ferroelectrics with a first-order transition, such as bulk BaTiO₃ and PbTiO₃, are fitted with a negative quartic coefficient and higher powers of \(P\), and the formulas below do not apply to them as written.

The field \(E\) is the field inside the ferroelectric. For a layer of thickness \(d\) between ideal electrodes at voltage \(V\), it is \(E=V/d\). An additional insulating layer changes this relation, as shown later.

Two quantities are sought. The spontaneous polarization \(P_s\) is the magnitude of \(P\) in a zero-field minimum. The homogeneous coercive field \(E_c\) is the field magnitude at which the minimum opposed to the field ceases to exist. For \(a<0\) the results are

\[
P_s=\sqrt{\frac{|a|}{b}},\qquad
E_c=\frac{2}{3\sqrt3}\,|a|P_s
=\frac{2}{3\sqrt3}\frac{|a|^{3/2}}{b^{1/2}}. \tag{2}
\]

## First derivation: follow the state that loses stability

### The minima at zero field

The first two derivatives of the free energy are

\[
\frac{\partial f}{\partial P}=aP+bP^3-E,\qquad
\frac{\partial^2 f}{\partial P^2}=a+3bP^2. \tag{3}
\]

A stationary point has zero first derivative. It is a minimum if the second derivative is positive and a maximum if it is negative. At \(E=0\), stationarity reads

\[
P(a+bP^2)=0.
\]

One solution is \(P=0\). The others require \(P^2=-a/b\), which is positive when \(a<0\). They are \(P=\pm P_s\), with \(P_s=\sqrt{|a|/b}\).

At \(P=0\) the curvature is \(a<0\), so this point is a maximum. At \(\pm P_s\), using \(bP_s^2=|a|\), the curvature is

\[
a+3bP_s^2=-|a|+3|a|=2|a|>0,
\]

so both points are minima. The negative quadratic term drives the system away from \(P=0\), and the positive quartic term limits the growth of \(P\).

If \(a\ge0\), the function \(aP+bP^3\) increases strictly from \(-\infty\) to \(+\infty\). It then equals each value of \(E\) once. There is one minimum at every field, and at zero field it lies at \(P=0\). This case has neither a spontaneous polarization nor a coercive field. From here on, \(a<0\).

### The response of a polar minimum

As the field changes, a minimum moves. Differentiating \(aP+bP^3=E\) with respect to \(E\) gives

\[
(a+3bP^2)\frac{dP}{dE}=1,
\qquad
\frac{dP}{dE}=\frac1{a+3bP^2}. \tag{4}
\]

At zero field in a polar minimum, the denominator is \(2|a|\). The dimensionless susceptibility of the switching polarization is therefore

\[
\chi=\frac1{\varepsilon_0}\frac{dP}{dE}
=\frac1{2\varepsilon_0|a|}. \tag{5}
\]

A shallow well, with small curvature, responds strongly. Equation (4) also shows that the response diverges where the curvature vanishes. That is where the well is lost.

### The end of the opposed branch

Prepare the layer at \(P=-P_s\) and apply a field \(E>0\). Write stationarity as

\[
E=h(P),\qquad h(P)=aP+bP^3. \tag{6}
\]

The slope \(h'(P)=a+3bP^2\) is the curvature of \(f\). It vanishes when

\[
P^2=\frac{|a|}{3b}=\frac{P_s^2}{3},
\qquad P=\pm\frac{P_s}{\sqrt3}.
\]

Thus \(h\) rises from \(-\infty\) until \(P=-P_s/\sqrt3\), falls until \(P=+P_s/\sqrt3\), and then rises to \(+\infty\). The rising parts are minima of \(f\); the falling part consists of maxima.

The prepared state lies on the left rising part. Its minimum exists as long as \(E\) is below the top of that part. The height of the top is

\[
\begin{aligned}
E_c&=h\!\left(-\frac{P_s}{\sqrt3}\right)
=\frac{|a|P_s}{\sqrt3}-\frac{bP_s^3}{3\sqrt3}\\
&=\frac{|a|P_s}{\sqrt3}-\frac{|a|P_s}{3\sqrt3}
=\frac{2}{3\sqrt3}|a|P_s.
\end{aligned} \tag{7}
\]

The first term is positive because both \(a\) and \(P\) are negative. The second line uses \(bP_s^2=|a|\). For \(0\le E<E_c\) the left branch supplies one minimum; for \(E>E_c\) it supplies none.

At \(E=E_c\), the first and second derivatives of \(f\) vanish at \(P=-P_s/\sqrt3\), while the third derivative, \(6bP\), does not. The point is an inflection, not a minimum. By the symmetry \(P\to-P\), \(E\to-E\), the positive minimum disappears at \(E=-E_c\).

Since (5) gives \(|a|=1/(2\varepsilon_0\chi)\), the coercive field can also be written

\[
E_c=\frac{P_s}{3\sqrt3\,\varepsilon_0\chi}. \tag{8}
\]

Here \(\chi\) is the zero-field response within one uniform well. Background polarization and domain-wall motion are not part of it. The factor \(1/(3\sqrt3)\) belongs to the quartic form (1). If a term \(cP^6/6\) with \(c=10^{12}\) J m⁹/C⁶ is added to the first parameter set of the worked example, (8) overestimates the field at which the branch ends by 25%.

### Why loss of the minimum means switching

Let the uniform polarization relax according to

\[
\frac{dP}{dt}=-\Gamma\frac{\partial f}{\partial P}
=\Gamma[E-h(P)],\qquad \Gamma>0. \tag{9}
\]

At constant field, \(df/dt=-\Gamma(\partial f/\partial P)^2\le0\), so the motion goes downhill. Start from \(-P_s\), where \(h=0\). For \(0<E<E_c\), \(P\) increases until it approaches the negative minimum, where the driving term vanishes. For \(E>E_c\), no stationary point stands in the way, and \(P\) moves on to the positive minimum.

At \(E=E_c\) itself, the ideal motion from the left approaches the inflection without crossing it. Any displacement beyond that point leads on to the positive minimum. Switching in (9) therefore requires a field above \(E_c\). Any excess suffices if one waits long enough, but the motion slows near \(-P_s/\sqrt3\), and the switching time grows as \((E-E_c)^{-1/2}\). In units of \(1/(\Gamma|a|)\), the time to go from \(-P_s\) to \(P=0\) is about 36 at \(1.01E_c\) and about 380 at \(1.0001E_c\).

### The barrier close to the threshold

Set \(P=-P_s/\sqrt3+x\) and \(\delta=E_c-E>0\). Around the top of the branch, \(h'=0\) and \(h''=6bP=-2\sqrt3\,bP_s\). To leading order in \(x\),

\[
\frac{\partial f}{\partial P}=h(P)-E
\simeq\delta-\sqrt3\,bP_sx^2. \tag{10}
\]

The minimum and the neighbouring maximum lie at \(x=-x_0\) and \(x=+x_0\). Inserting \(E_c=2bP_s^3/(3\sqrt3)\) gives

\[
x_0^2=\frac{\delta}{\sqrt3\,bP_s}
=\frac29P_s^2\left(1-\frac E{E_c}\right).
\]

The barrier density is the integral of the slope between these points:

\[
\begin{aligned}
\Delta f&\simeq\int_{-x_0}^{x_0}(\delta-\sqrt3\,bP_sx^2)\,dx
=2\delta x_0-\frac23\delta x_0=\frac43\delta x_0\\
&=\frac{8\sqrt2}{27\sqrt3}\,\frac{a^2}{b}
\left(1-\frac E{E_c}\right)^{3/2}. \tag{11}
\end{aligned}
\]

The last step uses \(bP_s^4=a^2/b\). The barrier goes continuously to zero, so thermal fluctuations in a finite volume can carry the system across before \(E_c\) is reached.

## Second derivation: follow the minimum that survives

### Completing the square

The same results follow from algebra, without second derivatives. For \(a<0\), define \(P_s^2=|a|/b\). At zero field,

\[
f(P,0)=-\frac{bP_s^2}{2}P^2+\frac b4P^4
=\frac b4\left(P^2-P_s^2\right)^2-\frac{bP_s^4}{4}. \tag{12}
\]

Expanding the square confirms the identity. The square cannot be negative and vanishes at \(P=\pm P_s\), so these are the lowest states. At \(P=0\) the energy is zero. The zero-field barrier density is therefore

\[
f(0,0)-f(P_s,0)=\frac{bP_s^4}{4}=\frac{a^2}{4b}. \tag{13}
\]

### Factoring the equilibrium equation

Now let \(E\ge0\). The minimum favoured by the field should lie at some \(r\ge P_s\). Stationarity at \(r\) requires

\[
E=br(r^2-P_s^2). \tag{14}
\]

For \(r\ge P_s\), the right side increases from zero without limit. Each field \(E\ge0\) thus determines one such \(r\), and \(r\) grows with \(E\).

Use (14) to eliminate \(E\) from the slope of the free energy:

\[
\begin{aligned}
\frac{\partial f}{\partial P}
&=b(P^3-P_s^2P)-b(r^3-P_s^2r)\\
&=b\left[(P^3-r^3)-P_s^2(P-r)\right]\\
&=b(P-r)\left(P^2+rP+r^2-P_s^2\right).
\end{aligned} \tag{15}
\]

The last line uses \(P^3-r^3=(P-r)(P^2+rP+r^2)\). Any other stationary points are zeros of the quadratic factor:

\[
P_\pm=\frac{-r\pm\sqrt{r^2-4(r^2-P_s^2)}}2
=\frac{-r\pm\sqrt{4P_s^2-3r^2}}2. \tag{16}
\]

Three cases follow.

- If \(r<2P_s/\sqrt3\), there are two further points, \(P_-<P_+<r\). As \(P\) increases, the slope (15) is negative, positive, negative and positive in the four successive intervals. Hence \(P_-\) is a minimum, \(P_+\) a maximum and \(r\) a minimum.
- If \(r=2P_s/\sqrt3\), both further points merge at \(-r/2=-P_s/\sqrt3\). The quadratic factor is a perfect square, so the slope does not change sign there. The merged point is not a minimum.
- If \(r>2P_s/\sqrt3\), the quadratic factor is positive for every real \(P\). The slope changes sign at \(r\) alone, and one minimum remains.

The threshold field follows by inserting the middle case into (14):

\[
E_c=b\,\frac{2P_s}{\sqrt3}\left(\frac43P_s^2-P_s^2\right)
=\frac{2bP_s^3}{3\sqrt3}
=\frac{2}{3\sqrt3}|a|P_s. \tag{17}
\]

This agrees with (7). It also gives the polarization of the surviving minimum at the threshold, \(2P_s/\sqrt3\), which is larger than \(P_s\) because the field assists it.

### All equilibrium positions

An angle makes the three solutions explicit. Put \(P=(2P_s/\sqrt3)\cos\theta\). Then

\[
\begin{aligned}
aP+bP^3
&=-\frac{2|a|P_s}{\sqrt3}\cos\theta
+\frac{8|a|P_s}{3\sqrt3}\cos^3\theta\\
&=E_c(4\cos^3\theta-3\cos\theta)
=E_c\cos3\theta. \tag{18}
\end{aligned}
\]

For \(0\le E<E_c\), let \(\theta_0=\tfrac13\arccos(E/E_c)\), an angle between 0° and 30°. The favoured minimum, the opposed minimum and the maximum have the angles \(\theta_0\), \(\theta_0+120^\circ\) and \(\theta_0-120^\circ\). As \(E\) approaches \(E_c\), \(\theta_0\) goes to zero and the last two positions meet.

## What each derivation assumes

The first derivation needs a smooth free energy and a branch on which \(h\) rises to a local maximum. The quartic form enters when the height of that maximum is calculated. The method therefore survives a change of the polynomial. Suppose a term \(cP^6/6\) with \(c>0\) is added, still with \(a<0\) and \(b>0\). Then \(h=aP+bP^3+cP^5\), and the branch ends at \(P=-\sqrt u\), where

\[
-|a|+3bu+5cu^2=0,\qquad
u=\frac{-3b+\sqrt{9b^2+20|a|c}}{10c}. \tag{19}
\]

The other root for \(u\) is negative and gives no real \(P\). Using \(|a|=3bu+5cu^2\), the coercive field is

\[
E_c=\sqrt u\,(|a|-bu-cu^2)
=2u^{3/2}(b+2cu). \tag{20}
\]

For \(c\to0\), expanding the square root in (19) gives \(u\to|a|/(3b)\), and (20) returns to (7).

The second derivation relies on the cubic form of the equilibrium equation. Removing one root leaves a quadratic, which can be solved and classified completely. With the sixth-power term, removing one root would leave a quartic factor, and this short argument would no longer apply. In return for the narrower assumption, it gives every stationary position and shows directly that one minimum remains above the threshold.

Both derivations share the physical assumptions behind (1). They compare uniform states and ask when a local minimum disappears. Real films can form reversed regions and move domain walls, which are paths outside this one-variable energy. Such paths can reverse the film while the uniform minimum still exists. Formula (2) is thus the limit of stability against uniform changes of \(P\) along the fixed axis, not a prediction of a measured coercive field.

Both also take the internal field as given. Suppose instead that a linear insulating layer of thickness \(t\) and permittivity \(\varepsilon_i\) lies in series with the ferroelectric, with no free charge at their interface. Let \(\varepsilon_b\) be the background permittivity of the ferroelectric, including the vacuum part. The voltage and the continuity of electric displacement give

\[
V=Ed+E_it,\qquad \varepsilon_iE_i=\varepsilon_bE+P.
\]

Eliminating \(E_i\) and writing \(L=d+\varepsilon_bt/\varepsilon_i\), one finds \(V=LE+Pt/\varepsilon_i\). With \(E=aP+bP^3\), this becomes

\[
\frac VL=a'P+bP^3,\qquad
a'=a+\frac{t}{\varepsilon_id+\varepsilon_bt}. \tag{21}
\]

The equation has the old form with a less negative quadratic coefficient. If \(a'<0\), the opposed minimum among uniform states ends at the voltage \(2L|a'|^{3/2}/(3\sqrt{3b})\). A modulation of \(P\) along the film can lower the depolarizing energy, so the uniform state may become unstable to such a modulation at a smaller voltage. The one-variable energy does not describe this. If \(a'\ge0\), the layer retains no uniform polarization at zero voltage, although \(a\) itself is negative.

## A worked example

Take the round model parameters \(a=-1.0\times10^9\) J m/C², \(b=2.5\times10^{10}\) J m⁵/C⁴ and \(d=10\) nm, without a series layer. They are not fitted to a material. The spontaneous polarization is

\[
P_s=\sqrt{\frac{1.0\times10^9}{2.5\times10^{10}}}
=\sqrt{0.040}=0.200\ \text{C/m}^2,
\]

or 20.0 μC/cm². The coercive field is

\[
E_c=0.3849\times(1.0\times10^9)(0.200)
=7.70\times10^7\ \text{V/m},
\]

or 0.770 MV/cm. The corresponding voltage is \(E_cd=0.770\) V. From (5), the susceptibility in a zero-field well is \(\chi=56.5\).

The stationary points follow from the roots of the cubic, and the barriers from differences of (1):

- At \(E=0\), the points are \(-0.200\), 0 and 0.200 C/m². The barrier is \(1.00\times10^7\) J/m³.
- At \(E=0.5E_c\), they are \(-0.177\), \(-0.040\) and 0.217 C/m². The barrier out of the negative well is \(3.47\times10^6\) J/m³.
- At \(E=0.9E_c\), they are \(-0.144\), \(-0.084\) and 0.228 C/m². The barrier is \(3.07\times10^5\) J/m³.
- At \(E=1.1E_c\), one point remains, at 0.233 C/m².

The negative minimum and the maximum approach each other and meet at \(-P_s/\sqrt3=-0.115\) C/m². Half the coercive field already removes about 65% of the zero-field barrier. At \(0.9E_c\), about 3% is left. There the leading-order formula (11), with \(a^2/b=4.0\times10^7\) J/m³, gives

\[
\Delta f\simeq0.2419\times(4.0\times10^7)\times(0.1)^{3/2}
=3.06\times10^5\ \text{J/m}^3,
\]

which is 0.3% below the value from the full energy.

The contrast in final states appears when (9) is integrated numerically from \(-P_s\) for a time \(300/(\Gamma|a|)\). At \(0.99E_c\), the polarization settles at \(-0.125\) C/m². At \(1.01E_c\), it settles at \(+0.231\) C/m². A 2% change of field, relative to \(E_c\), decides the sign of the final state.

A larger spontaneous polarization need not bring a larger coercive field. For \(a=-4.0\times10^8\) J m/C² and \(b=2.0\times10^9\) J m⁵/C⁴, \(P_s=\sqrt{0.20}=0.447\) C/m², more than twice the previous value. Yet \(E_c=6.89\times10^7\) V/m is lower, because the reduction of \(|a|\) outweighs the increase of \(P_s\) in their product. At fixed \(b\), both quantities fall as \(a\) approaches zero from below: \(P_s\) as \(|a|^{1/2}\), and \(E_c\) faster, as \(|a|^{3/2}\).
